# Mott-Hubbard and charge-transfer gaps from a metal-oxygen cluster without hybridization

## What goes wrong if the gap is taken to be U

An oxide with a partly filled d shell can insulate because two electrons on one metal ion repel each other. It is tempting to conclude that the gap equals the repulsion energy $U$. For parameters in the regime of NiO, roughly $U=8$ eV, that gives a gap of 8 eV with the hole on the metal. The cluster treated below gives 5 eV for the same parameters, with the hole on oxygen. The error affects more than a number: anyone who wants to switch such an oxide by changing $U$ would be adjusting a quantity on which its gap, in the model without hybridization, does not depend as long as the cost of moving an electron from oxygen to metal stays fixed and below $U$.

The missing process is the transfer of an electron from oxygen to metal. Competition between this process and metal-to-metal transfer produces the Zaanen-Sawatzky-Allen crossover.

## The cluster and its two energies

Take one metal ion surrounded by oxygen ligands. The active d shell holds $n$ electrons in the neutral reference state, and the ligand shell is full. There is no hybridization, so the number of d electrons is a good quantum number. Let $E_d(k)$ be the lowest energy of the shell with $k$ electrons, and let $\varepsilon_p$ be the energy of a ligand electron. Multiplet and crystal-field energies are contained in $E_d(k)$. Ligand holes do not interact with each other or with the d shell. Define

$$U=E_d(n+1)+E_d(n-1)-2E_d(n),$$

$$\Delta=E_d(n+1)-E_d(n)-\varepsilon_p .$$

Write $\underline{L}$ for a ligand hole. Then $\Delta$ is the cost of $d^n\to d^{n+1}\underline{L}$, and $U$ is the cost of $d^n+d^n\to d^{n+1}+d^{n-1}$ on two metal ions.

The charge gap is

$$E_g=E(N+1)+E(N-1)-2E(N),$$

where $E(N)$ is the lowest energy of a cluster with $N$ electrons, $N$ being the number in the reference state. It is the cost of taking an electron from one neutral cluster and putting it on another far away, so electron-hole attraction does not enter.

One more assumption is needed: $E_d$ is convex, meaning that $E_d(k+1)+E_d(k-1)-2E_d(k)>0$ at every filling $k$ inside the shell. If this failed at $k=n$, two $d^n$ ions would lower their energy by becoming $d^{n+1}$ and $d^{n-1}$, and a uniform $d^n$ reference state would be the wrong starting point.

Provided the ligands can supply as many holes as the lowest configurations require, the statement to be shown is

$$\boxed{E_g=\max\left[0,\ \min(U,\Delta)\right]}$$

## Derivation

**Labelling the configurations.** Let the shell hold $n+m$ electrons and let there be $h\ge 0$ ligand holes. The number of electrons added to the cluster is $q=m-h$. Measured from the energy of the full ligand shell, the configuration has energy

$$E(m,h)=E_d(n+m)-h\,\varepsilon_p .$$

**Eliminating the ligand holes.** Define

$$f(m)=E_d(n+m)-E_d(n)-m\,\varepsilon_p .$$

With $h=m-q$,

$$E=E_d(n)+f(m)+m\varepsilon_p-(m-q)\varepsilon_p=E_d(n)+q\,\varepsilon_p+f(m).$$

At fixed $q$ we therefore minimize $f(m)$ alone, and the condition $h\ge0$ becomes $m\ge q$. Three values of $f$ are needed. The first two follow at once: $f(0)=0$ and $f(1)=\Delta$. For the third, the definition of $U$ gives $E_d(n-1)-E_d(n)=U-[E_d(n+1)-E_d(n)]$, so

$$f(-1)=U-[E_d(n+1)-E_d(n)]+\varepsilon_p=U-\Delta .$$

**Positive charge-transfer energy.** Subtracting a term linear in $m$ does not change convexity, so the steps $f(m+1)-f(m)$ grow with $m$. The step from 0 to 1 is $\Delta>0$, hence all later steps are positive too. The minima are:

- $q=0$, $m\ge0$: the minimum is $f(0)=0$.
- $q=+1$, $m\ge1$: the minimum is $f(1)=\Delta$.
- $q=-1$, $m\ge-1$: the minimum is the smaller of $f(-1)=U-\Delta$ and $f(0)=0$.

In the gap, the constants $E_d(n)$ cancel, and so do $+\varepsilon_p$ and $-\varepsilon_p$:

$$E_g=\Delta+\min(0,\,U-\Delta)=\min(\Delta,\,U).$$

**Negative charge-transfer energy.** Now $f(1)<f(0)$. The preceding step is $f(0)-f(-1)=\Delta-U$, which is also negative. The minimum of $f$ over $m\ge-1$ therefore lies at some $m^*\ge1$. This value is allowed for $q=-1$, 0 and $+1$ alike, provided the ligands can supply the $m^*-q$ holes. All three minima equal $f(m^*)$, and

$$E_g=f(m^*)+f(m^*)-2f(m^*)=0 .$$

At $\Delta=0$ the list of minima above also gives zero. This completes the proof.

The zero has a simple meaning. The ground state already contains ligand holes, and moving a ligand electron from one cluster to another costs nothing. It does not prove that a real oxide with $\Delta<0$ is a metal, because any interaction left out of the model competes here with a gap of zero.

## Where the hole sits

For $\Delta>0$ the added electron goes into the d shell on both sides of the crossover. The difference lies in the removal state:

- If $U<\Delta$, removal leaves $d^{n-1}$. The hole is on the metal, and the gap is of Mott-Hubbard type, $E_g=U$.
- If $\Delta<U$, removal leaves $d^{n}\underline{L}$. The hole is on oxygen, and the gap is of charge-transfer type, $E_g=\Delta$.

At $U=\Delta$ the gap is continuous but its slope is not. With $\Delta$ held fixed, $dE_g/dU$ drops from 1 to 0, and the hole jumps from metal to oxygen.

A useful special case is a shell with the same repulsion for every pair, $E_d(k)=k\varepsilon_d+Uk(k-1)/2$. Then $E_d(n+1)-E_d(n)=\varepsilon_d+nU$, so

$$\Delta=\varepsilon_d+nU-\varepsilon_p .$$

Using $(n+m)(n+m-1)-n(n-1)=2nm+m(m-1)$,

$$f(m)=m(\varepsilon_d-\varepsilon_p+nU)+\tfrac{U}{2}m(m-1)=m\Delta+\tfrac{U}{2}m(m-1).$$

The expression for $\Delta$ carries a warning: changing $U$ at fixed $\varepsilon_d$ and $\varepsilon_p$ also changes $\Delta$. Statements about varying $U$ at fixed $\Delta$ assume that the level separation is readjusted.

## Adding band widths

In a solid the extra electron and the hole move. Let electrons hop from metal to metal and from oxygen to oxygen, still without metal-oxygen hybridization, in bands of full widths $W_d$ and $W_p$ placed symmetrically about their centres.

The edges can be found without approximation for one d orbital per site, one d electron per site, and all d spins up. An added down electron meets one up electron on every site. The up electrons cannot move, since every site they could reach is taken. The added electron therefore moves freely about the energy $\varepsilon_d+U$, and its lowest level is $\varepsilon_d+U-W_d/2$. The highest level from which an electron can be removed is $\varepsilon_d+W_d/2$ in the d band and $\varepsilon_p+W_p/2$ in the p band. Subtraction gives

$$E_{\rm MH}=\left(\varepsilon_d+U-\tfrac{W_d}{2}\right)-\left(\varepsilon_d+\tfrac{W_d}{2}\right)=U-W_d ,$$

$$E_{\rm CT}=\left(\varepsilon_d+U-\tfrac{W_d}{2}\right)-\left(\varepsilon_p+\tfrac{W_p}{2}\right)=\Delta-\frac{W_d+W_p}{2},$$

where $\Delta=\varepsilon_d+U-\varepsilon_p$ because $n=1$. The gap is the smaller of the two, as long as it is positive. The hole changes character where they are equal:

$$U=\Delta+\frac{W_d-W_p}{2}.$$

A broad oxygen band thus favours the charge-transfer side. For several active orbitals, or for another arrangement of spins, these formulas are estimates.

## What hybridization does to the crossover

To judge the neglect of hybridization, switch it on in the constant-$U$ cluster. Let there be $F$ d spin-orbitals, each coupled with amplitude $T$ to one ligand partner of its own. The electron number in each such pair is conserved. Put $k=F-n$, the number of empty d spin-orbitals in the reference state. To second order in $T$, with $\Delta>0$:

- **$N$ electrons.** In each of $k$ pairs the ligand electron can hop to the d orbital at cost $f(1)-f(0)=\Delta$. The shift is $-kT^2/\Delta$.
- **$N+1$ electrons.** There are $k-1$ such pairs, and the cost is $f(2)-f(1)=U+\Delta$. The shift is $-(k-1)T^2/(U+\Delta)$.
- **$N-1$ electrons, $U<\Delta$.** The state $|0\rangle$, which is $d^{n-1}$, has $k+1$ pairs with their electron on the ligand. The cost is $f(0)-f(-1)=\Delta-U$, and the shift is $-(k+1)T^2/(\Delta-U)$.

For $N-1$ electrons and $\Delta<U$ the lowest configuration is degenerate. Let $|i\rangle$ be the state in which, of the same $k+1$ singly occupied pairs, pair $i$ has its electron in the d orbital. If the operators are ordered pair by pair, a hop replaces one of them in place and produces no fermion sign. All second-order matrix elements among the $|i\rangle$ are then negative, and the lowest combination is the symmetric one,

$$|S\rangle=\frac{1}{\sqrt{k+1}}\sum_i|i\rangle .$$

It couples to $|0\rangle$, at cost $U-\Delta$, with amplitude $\sqrt{k+1}\,T$. It also couples to the $k(k+1)/2$ states with two of these electrons in d orbitals, at cost $\Delta$. Each of them is reached in two ways, with amplitude $2T/\sqrt{k+1}$, so the squared amplitudes add up to $2kT^2$. The shift is

$$-\frac{(k+1)T^2}{U-\Delta}-\frac{2kT^2}{\Delta}.$$

The other way to place the hole leaves one pair empty and gains only $(k-1)T^2/\Delta$, so it lies higher.

In the gap, the $N$-electron shift enters as $+2kT^2/\Delta$. On the charge-transfer side this cancels the last term above:

$$E_g\simeq\Delta-\frac{(k-1)T^2}{U+\Delta}-\frac{(k+1)T^2}{U-\Delta}\qquad(\Delta<U),$$

$$E_g\simeq U-\frac{(k-1)T^2}{U+\Delta}-\frac{(k+1)T^2}{\Delta-U}+\frac{2kT^2}{\Delta}\qquad(U<\Delta).$$

Both diverge at $U=\Delta$, where $|0\rangle$ and $|S\rangle$ are degenerate and mix at first order. There

$$E_g=\Delta-\sqrt{k+1}\,|T|+O(T^2).$$

The sharp corner is rounded. The second-order expansion needs both $\sqrt{k+1}\,|T|\ll|U-\Delta|$ and $\sqrt{2k}\,|T|\ll\Delta$, so it also fails when $\Delta$ is small. Full diagonalization with $F=4$, $n=2$, $\Delta=5$ eV and $T=0.5$ eV shows the rounding:

| $U$ (eV) | gap, $T=0$ (eV) | gap, $T=0.5$ eV (eV) | weight of $d^{n-1}$ |
|---|---|---|---|
| 2 | 2.00 | 1.92 | 0.93 |
| 4 | 4.00 | 3.63 | 0.71 |
| 5 | 5.00 | 4.22 | 0.44 |
| 6 | 5.00 | 4.54 | 0.21 |
| 8 | 5.00 | 4.77 | 0.06 |

The last column is the probability of finding $d^{n-1}$ in the removal state at $T=0.5$ eV. At $U=\Delta$ it is below one half because $|S\rangle$ is also lowered by the states with two electrons in d orbitals, whereas $|0\rangle$ couples to $|S\rangle$ alone. At the same point the first-order formula gives $5-\sqrt3\times0.5=4.13$ eV, against 4.22 eV from diagonalization.

## Two oxides on opposite sides

The parameters below are rough values in the regimes of two real oxides. NiO is used in resistive-switching cells. Its active shell is taken as $e_g$, so $F=4$ and $n=2$. YVO$_3$ is a Mott insulator with two $t_{2g}$ electrons, so $F=6$ and $n=2$.

**NiO regime:** $U=8$, $\Delta=5$, $T=2$, $W_d=1$, $W_p=4$ eV.

- Without hybridization or widths, $E_g=\min(8,5)=5$ eV, with the hole on oxygen.
- With widths, $E_{\rm MH}=8-1=7$ eV and $E_{\rm CT}=5-(1+4)/2=2.5$ eV. The crossover lies at $U=5+(1-4)/2=3.5$ eV, far below 8 eV.
- With hybridization but no widths, diagonalization gives 3.66 eV. The second-order formula with $k=2$ gives $5-4/13-12/3=0.69$ eV and is useless here, since $\sqrt3\times2=3.5$ eV exceeds $U-\Delta=3$ eV.
- The removal state has a $d^{n-1}$ weight of 0.18. The neutral state is mixed as well, so the place of the hole is better read from the mean d occupation, which falls by only 0.20 on removal. The hole is still mainly of oxygen type.

**YVO$_3$ regime:** $U=4$, $\Delta=6$, $T=1$, $W_d=2$, $W_p=4$ eV.

- Without hybridization or widths, $E_g=\min(4,6)=4$ eV, with the hole on the metal.
- With widths, $E_{\rm MH}=4-2=2$ eV and $E_{\rm CT}=6-(2+4)/2=3$ eV. The crossover lies at $U=6+(2-4)/2=5$ eV, only 1 eV away.
- With hybridization but no widths, diagonalization gives 3.24 eV. Second order with $k=4$ gives $4-3/10-5/2+8/6=2.53$ eV, again outside its range.
- The $d^{n-1}$ weight is 0.60, and the mean d occupation falls by 0.66 on removal. For this $T$, "Mott-Hubbard" names the larger part of a mixed state. These numbers are sensitive to the rough value of $T$: at $T=2$ eV the gap is 2.56 eV, the weight 0.39 and the fall in d occupation 0.54. The empty $e_g$ orbitals are also left out. Coupling them with amplitude 1.9 eV, 1 eV above $t_{2g}$, at $T=1$ eV gives a gap of 2.88 eV and a weight of 0.43.

## Other neglected effects

**Spin background.** A half-filled six-site ring with $U=4$ eV and $W_d=2$ eV has a gap of 2.68 eV in its unpolarized ground state, against $U-W_d=2.00$ eV for the polarized reference. The exact solution of the infinite chain gives 2.34 eV, so about half of the difference of 0.68 eV is finite-size error of the small ring.

**Electron-hole attraction.** With a rough relative permittivity of 5, the point-charge attraction is about 1.4 eV at 0.21 nm (metal to oxygen) and about 0.7 eV at 0.42 nm (metal to metal across an oxygen). Macroscopic screening is doubtful at such distances. The attraction can lower the energy of a bound pair, as seen in light absorption, but it does not enter the charge gap defined here.

**Temperature and field.** At 358 K, $k_BT=0.031$ eV. For the smaller of the two gaps with widths, 2 eV, the activation factor $\exp(-E_g/2k_BT)$ is about $8\times10^{-15}$. A field of 1 MV/cm changes the electron energy by 0.042 eV over 0.42 nm, about 2% of that gap. Neither heat at this temperature nor the direct action of this field on neighbouring ions removes the gap of the model.

## Comparison with real oxides and devices

The measured gap of NiO is roughly 4 eV, and the optical gap of YVO$_3$ is somewhat below 2 eV. The model's values for NiO spread from 2.5 to 5 eV depending on what is included, so a match with any one of them would prove little. Two effects left out of the boxed result are large. Hybridization moves the cluster gap by $-1.3$ eV in the NiO regime and by $-0.8$ eV in the YVO$_3$ regime. Widths move it by $-2.5$ and $-2$ eV. These shifts must not be added, because in a solid hybridization also contributes to the band widths. The hybridized cluster further omits Hund's exchange and crystal-field splitting. Switching in NiO cells is generally attributed to conducting filaments involving defects and moving ions, which a perfect cluster does not contain.

What the model offers to device work is a statement of which energy matters. With the other parameters fixed and no hybridization, the Mott-Hubbard gap responds to $U$ and $W_d$, and the charge-transfer gap to $\Delta$, $W_d$ and $W_p$. Hybridization softens this separation: in the NiO regime with $T=2$ eV, the cluster gap still rises by about 0.19 eV per eV of $U$ at fixed $\Delta$, against 0.63 eV per eV of $\Delta$ at fixed $U$. A change of $U$ at fixed $\varepsilon_d$ and $\varepsilon_p$ also shifts $\Delta$ by $n$ times as much, so in that case the same gap moves by $0.19+2\times0.63=1.45$ eV per eV of $U$. In the YVO$_3$ regime, widening the d band from 2 to 4 eV would bring the estimate $U-W_d$ to zero, although the ring above shows that an unpolarized spin background can have a larger gap than this estimate. In the NiO regime the same increase, from 1 to 3 eV, would lower the estimated gap from 2.5 to 1.5 eV and leave it open. Apart from these slopes, the changes in d occupation, the YVO$_3$ values at other hybridizations and the infinite-chain gap, the computed values used here are collected in the numerical output below.

## Calculated quantities

```
NiO regime: F = 4, n = 2
  U = 8.0 eV, Delta = 5.0 eV, T = 2.0 eV
  W_d = 1.0 eV, W_p = 4.0 eV
  gap without hybridization = 5.00 eV
  weight of d^(n-1) after removal, T=0: 0.00
  Mott gap with widths = 7.00 eV
  charge-transfer gap with widths = 2.50 eV
  crossover U with widths = 3.50 eV
  gap with hybridization, diagonalized = 3.66 eV
  gap with hybridization, 2nd order = 0.69 eV
  weight of d^(n-1) after removal, with T: 0.18
YVO3 regime: F = 6, n = 2
  U = 4.0 eV, Delta = 6.0 eV, T = 1.0 eV
  W_d = 2.0 eV, W_p = 4.0 eV
  gap without hybridization = 4.00 eV
  weight of d^(n-1) after removal, T=0: 1.00
  Mott gap with widths = 2.00 eV
  charge-transfer gap with widths = 3.00 eV
  crossover U with widths = 5.00 eV
  gap with hybridization, diagonalized = 3.24 eV
  gap with hybridization, 2nd order = 2.53 eV
  weight of d^(n-1) after removal, with T: 0.60
Scan at Delta = 5.0 eV, F = 4, n = 2 (gaps in eV):
  U = 2.0 eV: T=0 2.00, T=0.5 eV 1.92, d^(n-1) weight 0.93
  U = 4.0 eV: T=0 4.00, T=0.5 eV 3.63, d^(n-1) weight 0.71
  U = 5.0 eV: T=0 5.00, T=0.5 eV 4.22, d^(n-1) weight 0.44
  U = 6.0 eV: T=0 5.00, T=0.5 eV 4.54, d^(n-1) weight 0.21
  U = 8.0 eV: T=0 5.00, T=0.5 eV 4.77, d^(n-1) weight 0.06
six-site ring, U = 4.0 eV, W_d = 2.0 eV:
  gap, unpolarized ground state = 2.68 eV
  gap, polarized reference = 2.00 eV
relative permittivity (rough) = 5.0
attraction at 0.21 nm (metal-oxygen) = 1.37 eV
attraction at 0.42 nm (metal-metal) = 0.69 eV
kT at 358 K = 0.0309 eV
exp(-gap/2kT) for gap 2.00 eV = 8.4e-15
field = 1.0 MV/cm
energy drop over 0.42 nm = 0.042 eV
```
